# How a widening hole changes the exposure in atomic layer etching

## The problem

Thermal atomic layer etching removes a film in cycles. In one half of each cycle a gas modifies the surface until the available sites are used up; in the other half a second gas removes the modified layer. Consider the first half-cycle inside a blind cylindrical hole of depth $L$ and diameter $d$, much deeper than it is wide.

The pressure $p$ of the reactant at the mouth is constant during the dose, and the temperature $T$ is uniform. Molecules of mass $m$ collide with the wall far more often than with each other, and leave it in random directions (diffuse reflection). Each unit of wall area takes up a fixed number $S$ of molecules and then no more. The exposure is $E=pt$, where $t$ is the time needed to saturate the wall down to the bottom in a single dose.

Etching has widened the hole from $d_1=20$ nm to $d_2=30$ nm. The top surface and the bottom have receded equally, so $L$ is unchanged, and $S$, $T$ and the gas are held fixed. Supply to the unreacted wall is limited by diffusion. By what factor has the required exposure changed?

## A tempting solution

The wall area is $\pi dL$, so saturation consumes $S\pi dL$ molecules. They enter through a mouth of area $\pi d^2/4$, on which $\Phi$ molecules fall per unit area and time. Equating supply to demand,

$$
\Phi t\,\frac{\pi d^2}{4}=S\pi dL
\quad\Longrightarrow\quad
\Phi t=\frac{4SL}{d}.
$$

At fixed gas and temperature $\Phi$ is proportional to $p$, so $E\propto 1/d$. The exposure would fall to $20/30=2/3$ of its initial value.

## Where it fails

The demand is right. The supply is wrong, because it assumes that every molecule entering the mouth is kept. Once the upper wall is saturated, an entering molecule must wander past it to find a free site, and it may well wander back out. The fraction that gets through depends on the diameter, and this dependence is missing above.

The repair therefore needs the probability $W$ that an entering molecule crosses the saturated part of the hole.

## The flux at the mouth

With gas density $n_0=p/(kT)$, the Maxwell distribution of the velocity component $v_z$ gives

$$
\Phi=n_0\sqrt{\frac{m}{2\pi kT}}\int_0^\infty v_z\,e^{-mv_z^2/(2kT)}\,dv_z
=n_0\sqrt{\frac{kT}{2\pi m}}
=\frac{p}{\sqrt{2\pi mkT}},
$$

since the integral equals $kT/m$. The mean speed is $\bar v=\sqrt{8kT/(\pi m)}$, so the same flux can be written $\Phi=n_0\bar v/4$.

## Diffusion by wall collisions

Far from the ends of a long tube, let the density vary linearly along the axis, $n(z)=n(0)+n'z$. Molecules crossing the section $z=0$ at angle $\vartheta$ to the axis left the wall a distance $\ell$ back along their path, at $z=-\ell\cos\vartheta$. They carry the density of that place. The net flux at one point of the section is

$$
J=\frac{\bar v}{4\pi}\int d\Omega\,\cos\vartheta\;n(-\ell\cos\vartheta)
=-\frac{\bar v n'}{4\pi}\int d\Omega\;\ell\cos^2\vartheta .
$$

The constant part of $n$ has dropped out because opposite directions cancel.

Let $\rho(\varphi)$ be the distance from the point to the wall, measured within the section in direction $\varphi$. Then $\ell=\rho/\sin\vartheta$. With $d\Omega=\sin\vartheta\,d\vartheta\,d\varphi$ the sines cancel:

$$
\int d\Omega\,\ell\cos^2\vartheta
=\int_0^\pi\cos^2\vartheta\,d\vartheta\int_0^{2\pi}\rho\,d\varphi
=\frac{\pi}{2}\int_0^{2\pi}\rho\,d\varphi .
$$

This must be averaged over the section, a disk of radius $R=d/2$. For one direction $\varphi$, cut the disk into parallel chords of length $c=2\sqrt{R^2-y^2}$. The distance to the end of a chord, integrated along it, is $c^2/2$. Hence

$$
\int\rho\,dA=\int_{-R}^{R}2(R^2-y^2)\,dy=\frac{8R^3}{3}.
$$

All directions give the same value, so integration over $\varphi$ multiplies it by $2\pi$. Division by the area $\pi R^2$ gives an average of $16R/3$. Therefore

$$
\langle J\rangle=-\frac{\bar v n'}{4\pi}\,\frac{\pi}{2}\,\frac{16R}{3}
=-\frac{2R\bar v}{3}\,n'
=-Dn',\qquad D=\frac{\bar v d}{3}.
$$

This is the Knudsen diffusion coefficient. It grows with diameter because a wider tube allows longer flights between wall collisions.

## The right solution

Suppose first that the wall is saturated down to depth $z$ and that every molecule arriving there is absorbed. The density falls linearly from $n_0$ to zero, neglecting end effects, so the flux is

$$
\frac{Dn_0}{z}=\frac{\bar v d\,n_0}{3z}
=\Phi\,\frac{4d}{3z},
\qquad W=\frac{4d}{3z}.
$$

For $L/d=100$ and a nearly saturated hole, $W$ is about $4/300$, or 1.3%. The tempting solution set it to one.

In time $dt$ the front advances by $dz$. Supply now equals demand when

$$
\Phi\,\frac{4d}{3z}\,\frac{\pi d^2}{4}\,dt=S\pi d\,dz .
$$

The left side is $\Phi\pi d^3\,dt/(3z)$. Dividing by $\pi d^3/(3z)$ gives

$$
\Phi\,dt=\frac{3S}{d^2}\,z\,dz,
$$

and integration from $z=0$ to $L$ gives

$$
\Phi t=\frac{3S}{2}\left(\frac Ld\right)^2,
\qquad
E=\frac32\,S\left(\frac Ld\right)^2\sqrt{2\pi mkT}.
$$

The answer, to leading order for a long hole, is

$$
\frac{E_2}{E_1}=\left(\frac{d_1}{d_2}\right)^2=\left(\frac{20}{30}\right)^2=\frac49 .
$$

The wider hole needs $3/2$ times as many molecules, but at equal front depth it carries $(3/2)^3=27/8$ times the current. The quotient is $4/9$. Exposure falls while consumption rises.

The distinction matters for the gas supply. The factor $4/9$ assumes that the pressure at the mouth is maintained. If instead the reactor delivers a limited number of molecules and the holes consume nearly all of them, the quantity to be supplied rises by a factor of $3/2$.

## Does the front have to be sharp?

Real molecules do not react at every collision. Let $s\ll1$ be the reaction probability per collision with a free site, and $\theta(z,t)$ the fraction of sites used. The gas stored in the hole is neglected, so diffusion into a slice balances uptake by its wall:

$$
\frac{\pi d^2}{4}D\,\frac{\partial^2 n}{\partial z^2}
=\pi d\,s\,\frac{\bar v n}{4}(1-\theta),
\qquad
S\,\frac{\partial\theta}{\partial t}=s\,\frac{\bar v n}{4}(1-\theta).
$$

With $D=\bar vd/3$, the first equation becomes

$$
\frac{\partial^2n}{\partial z^2}=\frac{3s}{d^2}\,n(1-\theta).
$$

Now define the accumulated local exposure, counted in impinging molecules per site,

$$
I(z,t)=\frac1S\int_0^t\frac{\bar v\,n(z,t')}{4}\,dt' .
$$

At the mouth $I(0)=\Phi t/S$. The filling equation integrates to $1-\theta=e^{-sI}$. Multiplying the diffusion equation by $\bar v/(4S)$ and integrating over time, the right side becomes $(3/d^2)\int(\partial\theta/\partial t')\,dt'$, so that

$$
\frac{d^2I}{dz^2}=\frac{3}{d^2}\,\theta=\frac3{d^2}\left(1-e^{-sI}\right).
$$

If uptake by the small bottom disk is neglected, no gas flows through the bottom and $dI/dz=0$ at $z=L$. One integration gives

$$
\frac{dI}{dz}=-\frac3{d^2}\int_z^L\theta(z')\,dz' .
$$

A second integration, with the order of the integrals exchanged, gives

$$
I(0)-I(L)=\frac3{d^2}\int_0^L z\,\theta(z)\,dz .
$$

Let the dose end when the bottom coverage reaches a chosen value $\theta_L<1$. Then $I(L)=\ln[1/(1-\theta_L)]/s$. Since $I$ decreases with depth, so does $\theta$, and $\theta_L\le\theta\le1$ everywhere. Therefore

$$
\frac32\left(\frac Ld\right)^2\theta_L
\;\le\;
\frac{\Phi t}{S}-\frac1s\ln\frac1{1-\theta_L}
\;\le\;
\frac32\left(\frac Ld\right)^2 .
$$

The required exposure has a transport part, which depends on diameter, and a reaction part, which does not.

When $s(L/d)^2$ is large, the transport part dominates. It also approaches the upper bound. Integrating $d^2I/dz^2\ge3\theta_L/d^2$ upward from the bottom gives $I(z)-I(L)\ge 3\theta_L(L-z)^2/(2d^2)$, and hence

$$
1-\theta(z)\le(1-\theta_L)\exp\left[-\frac{3s\theta_L(L-z)^2}{2d^2}\right].
$$

The incompletely saturated region shrinks to a vanishing fraction of $L$, and within this diffusion model the ratio tends to $4/9$. End effects are left out here; at fixed $L/d$ they keep the ratio somewhat higher, as shown below, so $L/d$ must be large as well. In the opposite limit, small $s(L/d)^2$, the reaction part dominates and the ratio tends to one: widening the hole then brings almost no benefit.

## An alumina hole in numbers

Take the hydrogen fluoride half-cycle of alumina etching at 550 K, in a hole 2000 nm deep. The aspect ratios $L/d$ are 100 and 66.67. Rough typical values are a film density of 3.0 g/cm³ and an etch of 0.05 nm per cycle. The modification reaction is

$$
\mathrm{Al_2O_3+6HF\rightarrow2AlF_3+3H_2O}.
$$

With a molar mass of 101.96 g/mol, the oxide contains 17.72 formula units per nm³. If each cycle converts and removes the same thickness,

$$
S=6\times17.72\times0.05=5.32\ \mathrm{nm^{-2}}.
$$

For HF, $m=3.322\times10^{-26}$ kg and $\sqrt{2\pi mkT}=3.981\times10^{-23}$ kg m/s. At 20 nm,

$$
E_1=\frac32(100)^2\,(5.316\times10^{18})(3.981\times10^{-23})
=3.17\ \mathrm{Pa\,s},
$$

which is 0.0238 Torr s. At 30 nm the result is 1.41 Pa s, or 0.0106 Torr s. With 0.1 Torr of HF at the mouth, the dose times are 0.24 s and 0.11 s, provided the reaction part is small, which for 99% coverage needs $s$ well above $\ln(100)/6667\approx7\times10^{-4}$, the limit set by the wider hole. With the end effects discussed below included, the times are 0.25 s and 0.12 s for $s=0.01$, but 0.32 s and 0.18 s for $s=10^{-3}$. The wall of one hole consumes $6.7\times10^5$ molecules before widening and $1.0\times10^6$ after it.

## How close is this hole to the limit?

**Finite length.** The linear density profile neglects both ends. In a tube that absorbs at its far end, the density lies below the line near the mouth and above it by the same amount near the absorbing end, and the departure reaches several diameters in from each end. Keeping a sharp front but using the full transmission probability $W$, the balance $\Phi W(\pi d^2/4)dt=S\pi d\,dz$ gives, with $a=z/d$,

$$
\frac{\Phi t}{S}=4\int_0^{L/d}\frac{da}{W(a)}+\frac1{W(L/d)} .
$$

The last term saturates the flat bottom, whose area equals that of the mouth. For a very short hole $W\to1$, and the wall term alone returns to the tempting result $4L/d$. It is then smaller than the bottom term: in a shallow hole $\Phi t/S$ stays of order one and the ratio tends to one, so the tempting $2/3$ is not the shallow-hole limit either.

To obtain $W$, the wall was divided into rings and the exchange of diffusely reflected molecules among rings and openings was solved as a linear system. At $L/d=100$, $W$ is about 0.97 of its long-tube value. In this sharp-front estimate the values of $\Phi t/S$ for the two diameters become about 15,870 and 7220 (the ring size shifts them by about 0.06%), instead of 15,000 and 6667. The relative increase is larger for the wider hole, so the ratio rises to 0.455. For an initial aspect ratio of 30 it is 0.472, and for 300 it is 0.449, with the same widening by $3/2$.

The sharp front overstates this correction, because a real front is spread out: molecules that pass the saturated edge have already filled the equivalent of about one diameter of wall ahead of it (0.75 diameter when the edge is at depth $5d$, growing slowly to 1.2 at $80d$). The share of the bottom, about 77 at $L/d=100$, is nearly the same in both treatments. If every arriving molecule is absorbed until the wall is full, the balance can be summed over the whole dose. Without uptake, each element of a blind hole would receive $\Phi t$ per area. Uptake withholds $S$ per area from re-emission everywhere, and by reciprocity an element then loses $S$ times the mean number of later surface collisions of a molecule emitted from it. Hence $\Phi t/S$ is one plus the largest such mean number. This gives about 15,530 and 7010, a ratio of 0.451; for initial aspect ratios of 30 and 300 the ratios are 0.463 and 0.447.

**Finite sticking.** Choose $s=0.01$ and a bottom coverage of 0.99. The reaction part is $\ln(100)/0.01=460.5$, to be compared with transport parts near 15,000 and 6667. Stepping the diffusion and filling equations in time gives totals of 15,440 and 7114, and a ratio of 0.461. With $s=0.1$ the ratio is 0.446; with $s=10^{-6}$ it is 0.998. The last case is reaction-limited, although the hole is just as long. A high aspect ratio alone does not guarantee the $4/9$ law.

These two corrections were computed separately, and each raises the ratio. Solving the ring exchange of the blind hole with finite sticking, to a coverage of 0.99 at the last element to fill, combines them: the ratio is then 0.453 for $s=0.1$, 0.467 for $s=0.01$, 0.58 for $s=10^{-3}$ and 0.86 for $s=10^{-4}$.

**Molecular size and the fluoride layer.** For a molecular diameter $\sigma=0.4$ nm, molecular centres move in a channel of width $d-\sigma$. Conductance then scales as $(d-\sigma)^3$, while the number of wall sites still scales as $d$. The ratio becomes

$$
\frac{30}{20}\left(\frac{19.6}{29.6}\right)^3=0.435 .
$$

The fluoride occupies about 1.70 times the volume of the oxide it replaces, for a rough fluoride density of 2.9 g/cm³ and a molar mass of 83.98 g/mol. The complete layer narrows the hole by $2\times0.05\times0.70=0.07$ nm. Subtracting this from both diameters in the $1/d^2$ law changes the ratio to 0.443.

**Gas collisions and storage.** At a total pressure of 1 Torr, the estimate $kT/(\sqrt2\pi\sigma^2p_{\rm tot})$ gives a mean free path of about $8\times10^4$ nm, far above the hole diameter. Wall collisions dominate, and the outgoing water vapour does not appreciably obstruct the HF by gas collisions. The gas stored per wall area is $n_0d/4$. At 30 nm and 0.1 Torr of HF it is $2.5\times10^{-6}$ of $S$, which supports neglecting storage in the gas phase. HF held reversibly on the wall for a mean residence time $\tau$ is not counted in this number. It stores about $\Phi\tau$ per area, which at 0.1 Torr is already about $0.13\,S$ for $\tau=2\ \mu$s, so neglecting it requires a short residence time.

## The real process

Thermal etching of alumina with HF and a metal-organic second reactant is an established process, and 550 K lies in its usual temperature region. The hole is a model with the high aspect ratio found in demanding memory structures. The sticking probability is an assumed value and should be determined for the surface in question. It decides the regime: a flat surface that needs 0.1 Torr s to reach 99% coverage corresponds to $s\approx7\times10^{-5}$, and this hole would then be mainly reaction-limited, with a ratio much closer to one than to $4/9$. The assumption most open to doubt is a fixed $S$: fluorination can continue slowly after the rapid uptake, so the fluoride thickness depends somewhat on exposure and pressure. If $S$ were 10% larger in the widened hole, the leading ratio would be $1.1\times4/9=0.489$. Geometry matters too. If the top were protected while the bottom receded by 5 nm, $L$ would grow to 2005 nm and the ratio would be 0.447.

## One dose or the whole etch?

The factor $4/9$ compares the last diameter with the first. It is not the saving over the entire widening. If every dose is adjusted to the current diameter and each cycle widens the hole equally, the mean exposure is approximately

$$
\frac1{d_2-d_1}\int_{d_1}^{d_2}E_1\frac{d_1^2}{x^2}\,dx
=\frac{E_1d_1^2}{d_2-d_1}\left(\frac1{d_1}-\frac1{d_2}\right)
=E_1\frac{d_1}{d_2}.
$$

This is $2/3$ of the initial exposure. It coincides with the tempting answer, but here it is an average over diameters, not the requirement at 30 nm.

Each cycle widens the diameter by 0.1 nm, so the example takes 100 cycles. Keeping the initial dose throughout costs 2.38 Torr s. Summing the adjusted doses gives 1.59 Torr s, a fraction 0.669. This is slightly above $2/3$ because each dose is set by the diameter at the start of its cycle, when the hole is narrowest. The saving applies to this half-cycle under the leading-order law; a practical dose also needs a margin for the corrections above.
